# Mask-count thresholds of a square contact array

**Result.** A full square array has pitch $p$, and two features on the same mask must have a centre distance of at least $D$. The minimum number of masks $M$ is

| Range of $D$ | $M$ |
|---|---|
| $D\le p$ | 1 |
| $p<D\le\sqrt2\,p$ | 2 |
| $\sqrt2\,p<D\le 2p$ | 4 |
| $2p<D\le\sqrt5\,p$ | 5 |

The problems below prove this table line by line and then apply it to an array of magnetic memory pillars.

**Conventions.**

- Features sit at the points $(ip,\,jp)$ with integers $i,j$. Every site is occupied, and the array has at least 3 × 3 sites.
- Each feature is assigned to one mask. Masks are the "colours" of the layout.
- The centre distance is the one rule imposed. A distance equal to $D$ is allowed, so two features *conflict* when their distance is smaller than $D$. Conflicting features need different masks.
- A minimum takes two proofs. A set of mutually conflicting features gives a lower bound, since each member needs its own mask. An explicit assignment without conflicts gives an upper bound.

## Problem 1: Which neighbours conflict?

List the distances up to $\sqrt5\,p$ that occur in the array, and find the conflicting ones for each range of $D$.

**Solution.** Two sites that differ by $a$ columns and $b$ rows are separated by

$$d=p\sqrt{a^2+b^2}.$$

If $a^2+b^2\le5$, then $|a|\le2$ and $|b|\le2$. It therefore suffices to go through a 5 × 5 window around a site:

| $a^2+b^2$ | Distance | Displacements | Number |
|---|---|---|---|
| 1 | $p$ | $(\pm1,0),(0,\pm1)$ | 4 |
| 2 | $\sqrt2\,p$ | $(\pm1,\pm1)$ | 4 |
| 4 | $2p$ | $(\pm2,0),(0,\pm2)$ | 4 |
| 5 | $\sqrt5\,p$ | $(\pm1,\pm2),(\pm2,\pm1)$ | 8 |

The value 3 is missing because it is not a sum of two squares. A pair conflicts when $a^2+b^2<(D/p)^2$, which gives:

- $D\le p$: no conflicts.
- $p<D\le\sqrt2\,p$: conflicts at $a^2+b^2=1$.
- $\sqrt2\,p<D\le2p$: conflicts at 1 and 2.
- $2p<D\le\sqrt5\,p$: conflicts at 1, 2 and 4.

Within one range the set of conflicts does not change, so $M$ does not change either. The mask count can step up only where $D$ passes one of the distances in the table.

## Problem 2: One mask and two masks

Find $M$ for $D\le p$ and for $p<D\le\sqrt2\,p$.

**Solution.** For $D\le p$ there are no conflicts, so one mask carries the whole array and $M=1$.

For $p<D\le\sqrt2\,p$ two adjacent features conflict, so $M\ge2$. Now assign the masks as on a chessboard:

$$c(i,j)=(i+j)\bmod 2.$$

Two features share a mask when $a+b$ is even. The displacements with $a^2+b^2=1$ have $a+b=\pm1$, which is odd, so they join different masks. The shortest displacement within a mask is $(\pm1,\pm1)$, with length $\sqrt2\,p\ge D$. Hence $M=2$.

## Problem 3: Why the count jumps from two to four

Find $M$ for $\sqrt2\,p<D\le2p$.

**Solution.** *Lower bound.* Take a block of 2 × 2 neighbouring sites. Its four sides have length $p$ and its two diagonals have length $\sqrt2\,p$. All six distances are below $D$, so the four features conflict mutually and $M\ge4$. Three masks fail at the same value of $D$ at which two masks fail, and this is why the number 3 does not appear in the result.

*Upper bound.* Label the masks by the parities of column and row:

$$c(i,j)=\bigl(i\bmod2,\;j\bmod2\bigr).$$

There are four labels. Two features share a mask when $a$ and $b$ are both even. Then $a^2+b^2$ is a multiple of 4, and for two different features it is at least 4. The same-mask distance is at least $2p\ge D$, so $M=4$.

## Problem 4: Five features that exclude four masks

Show that $M\ge5$ as soon as $D>2p$.

**Solution.** Take a plus-shaped group: one site and its four nearest neighbours. In units of $p$, the positions relative to the centre are

$$(0,0),\quad(1,0),\quad(0,1),\quad(-1,0),\quad(0,-1).$$

In this order the squared distances, in units of $p^2$, form the matrix

$$\begin{pmatrix}0&1&1&1&1\\1&0&2&4&2\\1&2&0&2&4\\1&4&2&0&2\\1&2&4&2&0\end{pmatrix}.$$

The ten pairs consist of four at distance $p$, four at $\sqrt2\,p$ and two at $2p$. If $D>2p$, every pair conflicts. The five features need five masks, so $M\ge5$. The argument makes no assumption about periodicity, so an irregular assignment cannot avoid it.

## Problem 5: An assignment with five masks

Show that five masks suffice for $D\le\sqrt5\,p$, and that they no longer suffice for $D>\sqrt5\,p$.

**Solution.** Use the labels

$$c(i,j)=(i+2j)\bmod5.$$

Two features share a mask when $a+2b$ is a multiple of 5. Define

$$m=\frac{a+2b}{5},\qquad n=\frac{2a-b}{5}.$$

The first number is an integer by assumption. The second is one too, because $2a-b=2(a+2b)-5b$ is then also a multiple of 5. Solving for the displacement gives

$$(a,b)=m\,(1,2)+n\,(2,-1).$$

The vectors $(1,2)$ and $(2,-1)$ are perpendicular and both have squared length 5, so

$$a^2+b^2=5\,(m^2+n^2).$$

For two different features $m$ and $n$ are not both zero, and the right-hand side is at least 5. The same-mask distance is at least $\sqrt5\,p$. Each mask is itself a square array, with pitch $\sqrt5\,p$ and axes rotated against those of the full array. Together with Problem 4 this gives $M=5$ for $2p<D\le\sqrt5\,p$.

*The upper end of the range.* In a block of 2 × 3 sites the largest separation is the diagonal, $\sqrt{1^2+2^2}\,p=\sqrt5\,p$. If $D>\sqrt5\,p$, all six features conflict mutually and at least six masks are needed. The five-mask range therefore ends at $\sqrt5\,p$.

## Problem 6: Reading the result backwards

A process offers a fixed number of masks. What is the largest $D$ that a full array of pitch $p$ can satisfy?

**Solution.** Call this distance $D_k$ for $k$ masks. Each assignment above reaches a certain distance, and the mutually conflicting group of the next range excludes any larger one:

| Masks $k$ | $D_k$ | Group that excludes a larger $D$ |
|---|---|---|
| 1 | $p$ | adjacent pair |
| 2 | $\sqrt2\,p$ | 2 × 2 block |
| 3 | $\sqrt2\,p$ | 2 × 2 block |
| 4 | $2p$ | plus |
| 5 | $\sqrt5\,p$ | 2 × 3 block |

A third mask does not raise the reachable distance of a full square array. The fourth raises it by the factor $\sqrt2$, and the fifth by a further factor $\sqrt5/2$.

## Problem 7: Magnetic memory pillars

A full square array of magnetic memory pillars has a pitch of 45 nm. Pillars on the same mask must have a centre distance of at least 95 nm.

1. How many masks are needed, and which pillar goes on which mask?
2. For which pitches does this mask count hold at the same $D$?
3. Each pillar centre may be moved from its site by up to $\delta$ in any direction. For which $\delta$ does the mask count certainly stay the same?

**Solution, part 1.** The reachable distances from Problem 6 are

| Masks | $D_k$ (nm) | Meets the limit? |
|---|---|---|
| 1 | 45.0 | no |
| 2 or 3 | 63.6 | no |
| 4 | 90.0 | no |
| 5 | 100.6 | yes |

Equivalently, $D/p=$ 2.11 lies between 2 and $\sqrt5$. **The array needs five masks.** Four masks miss the limit by 5.0 nm, while five meet it with 5.6 nm to spare.

The rule $c=(i+2j)\bmod5$ gives the following labels, which repeat every five columns and every five rows:

| | $i=0$ | $i=1$ | $i=2$ | $i=3$ | $i=4$ |
|---|---|---|---|---|---|
| $j=0$ | 0 | 1 | 2 | 3 | 4 |
| $j=1$ | 2 | 3 | 4 | 0 | 1 |
| $j=2$ | 4 | 0 | 1 | 2 | 3 |
| $j=3$ | 1 | 2 | 3 | 4 | 0 |
| $j=4$ | 3 | 4 | 0 | 1 | 2 |

Every label occurs once in each row and once in each column, so each mask carries one fifth of the pillars in such a block.

**Solution, part 2.** Solving $2p<D\le\sqrt5\,p$ for the pitch gives

$$\frac{D}{\sqrt5}\le p<\frac D2.$$

The lower end is 42.5 nm and the upper end is 47.5 nm. Widening the pitch to $D/2$, an increase of 2.5 nm, would bring the count down to four.

**Solution, part 3.** By the triangle inequality, moving two centres by at most $\delta$ each changes their distance by at most $2\delta$.

- *Five masks remain sufficient* if the shortest same-mask distance stays large enough, $\sqrt5\,p-2\delta\ge D$. This means
$$\delta\le\frac{\sqrt5\,p-D}{2},$$
which is 2.81 nm.
- *Five masks remain necessary* if all pairs of the plus still conflict, $2p+2\delta<D$. This means
$$\delta<\frac{D-2p}{2},$$
which is 2.50 nm.

The second bound is the smaller one. For every $\delta$ below 2.50 nm the count is therefore five, however the individual pillars are moved. Shifts of this size cannot save a mask, and they do not force a sixth.